# A failing check and its repair

Subject: Rode iteration for electron mobility limited by polar-optical phonons.

```python
"""Rode iteration for polar-optical scattering in a parabolic band.

Result under test: the iteration
    Lam <- [v + sum W c Lam(E +- omega)] / nu,   starting from Lam = 0,
converges upward to the solution of the linearized Boltzmann equation, and
its first iterate v/nu (out-scattering only) underestimates the mobility.

Symbols (Hartree atomic units inside the program):
  E, k, v   electron energy, wavevector, speed;  m band mass
  omega     optical phonon energy;  N its Bose occupation
  kappa     1/eps_inf - 1/eps_static;  alpha Froehlich coupling constant
  W         Pauli-corrected transition rate;  c mean scattering cosine
  nu        total out-rate (plus elastic momentum relaxation, if any)
  Lam       v*tau, the vector mean free path along the initial velocity
  w         -df0/dE = f0(1-f0)/kT, f0 the Fermi function
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

HA = sc.value("Hartree energy in eV")
BOHR = sc.value("Bohr radius")
TIME = sc.value("atomic unit of time")
KB = sc.value("Boltzmann constant in eV/K") / HA
MOB = BOHR**2 / (TIME * HA) * 1e4          # atomic unit of mobility in cm2/Vs
NM = BOHR * 1e9
FS = TIME * 1e15

# Rough typical values for a polycrystalline In2O3 film
mass, eps_inf, eps_static = 0.2, 4.0, 9.0
mode_eV, density_cm3, temperature = 0.050, 1e17, 300.0
grain_nm, nonparabolicity, field_MV_cm = 100.0, 0.5, 0.01
kappa = 1 / eps_inf - 1 / eps_static


def angular(k, k2, s2=0.0):
    """Integrals over x=cos(angle) of g and x*g, g=q^2/(q^2+s2)^2."""
    a = k**2 + k2**2 + s2
    b = 2 * k * k2
    i1 = 2 * np.arctanh(b / a) / b
    i2 = 2 / (a**2 - b**2)
    j1 = (a * i1 - 2) / b
    j2 = (a * i2 - i1) / b
    return i1 - s2 * i2, j1 - s2 * j2


def transition(E, E2, omega, s2=0.0):
    """Out-rate and cosine-weighted rate, without phonon occupation factor."""
    k, k2 = np.sqrt(2 * mass * E), np.sqrt(2 * mass * E2)
    g0, g1 = angular(k, k2, s2)
    pref = omega * kappa * mass * k2
    return pref * g0, pref * g1


def electron_gas(mu, kT):
    """Density and its derivative with respect to chemical potential."""
    top = np.sqrt(max(mu, 0.0) + 40 * kT)
    p = (np.arange(3000) + 0.5) * top / 3000       # p = sqrt(E)
    f = expit((mu - p**2) / kT)
    hole = expit((p**2 - mu) / kT)
    pref = (2 * mass)**1.5 / (2 * np.pi**2) * 2 * top / 3000
    return pref * np.sum(p**2 * f), pref * np.sum(p**2 * f * hole) / kT


def solve(T=temperature, n_cm3=density_cm3, mode=mode_eV, s2=0.0,
          elastic=None, cells=401, rungs=16):
    omega, kT = mode / HA, KB * T
    n = n_cm3 * (BOHR * 100)**3
    mu = brentq(lambda u: np.log(electron_gas(u, kT)[0] / n),
                -40 * kT, 1 / HA, xtol=1e-15)
    h = omega / cells
    E = (np.arange(cells) + 0.5) * h + omega * np.arange(rungs)[:, None]
    k = np.sqrt(2 * mass * E)
    v = k / mass
    N = 1 / np.expm1(omega / kT)
    f = expit((mu - E) / kT)
    hole = expit((E - mu) / kT)
    w = f * hole / kT
    dos = (2 * mass)**1.5 * np.sqrt(E) / (2 * np.pi**2)
    up, up_in = transition(E, E + omega, omega, s2)
    block = N * expit((E + omega - mu) / kT) / hole
    up, up_in = up * block, up_in * block
    down, down_in = np.zeros_like(E), np.zeros_like(E)
    o, i = transition(E[1:], E[:-1], omega, s2)
    block = (N + 1) * hole[:-1] / hole[1:]
    down[1:], down_in[1:] = o * block, i * block
    nu = up + down
    if elastic is not None:
        nu = nu + elastic(k)

    def gain(lam):
        out = np.zeros_like(lam)
        out[:-1] += up_in[:-1] * lam[1:]
        out[1:] += down_in[1:] * lam[:-1]
        return out

    def mobility(lam):
        return np.sum(dos * v * w * lam) * h / (3 * n)

    # Direct solution of every ladder, used only as a reference
    A = np.zeros((cells, rungs, rungs))
    r = np.arange(rungs)
    A[:, r, r] = nu.T
    A[:, r[:-1], r[1:]] = -up_in[:-1].T
    A[:, r[1:], r[:-1]] = -down_in[1:].T
    direct = np.linalg.solve(A, v.T[:, :, None])[:, :, 0].T

    lam = np.zeros_like(E)
    history, errors = [], []
    for _ in range(1000):
        new = (v + gain(lam)) / nu
        change = np.max(np.abs(new - lam)) / np.max(new)
        lam = new
        history.append(mobility(lam))
        errors.append(np.max(np.abs(lam - direct)))
        if change < 1e-13:
            break
    else:
        raise RuntimeError("Rode iteration did not converge")
    residual = np.max(np.abs(nu * lam - gain(lam) - v) / v)
    return SimpleNamespace(
        omega=omega, kT=kT, n=n, mu=mu, h=h, E=E, k=k, v=v, N=N, w=w,
        dos=dos, up=up, up_in=up_in, down=down, down_in=down_in, nu=nu,
        lam=lam, direct=direct, history=np.array(history),
        errors=np.array(errors), residual=residual, first=history[0],
        mob=history[-1], mob_direct=mobility(direct),
        q=np.max((up_in + down_in) / nu))


def monte_carlo(s, carriers=100000, collisions=50, seed=1):
    """Mobility from mean displacement along the initial velocity."""
    rng = np.random.default_rng(seed)
    weight = (s.dos * s.v**2 * s.w).ravel()
    pick = rng.choice(weight.size, carriers, p=weight / weight.sum())
    E = s.E.ravel()[pick] + (rng.random(carriers) - 0.5) * s.h
    v0 = np.sqrt(2 * E / mass)
    cosine, path = np.ones(carriers), np.zeros(carriers)
    for _ in range(collisions):
        k = np.sqrt(2 * mass * E)
        ku = np.sqrt(2 * mass * (E + s.omega))
        kd = np.sqrt(2 * mass * np.maximum(E - s.omega, 0))
        base = s.omega * kappa * mass / k
        hole = expit((E - s.mu) / s.kT)
        absorb = (base * s.N * np.log((ku + k) / (ku - k))
                  * expit((E + s.omega - s.mu) / s.kT) / hole)
        emit = (base * (s.N + 1) * np.log((k + kd) / (k - kd))
                * expit((E - s.omega - s.mu) / s.kT) / hole)
        total = absorb + emit
        path += k / mass * cosine / total
        goes_up = rng.random(carriers) * total >= emit
        k2 = np.where(goes_up, ku, kd)
        low, high = (k - k2)**2, (k + k2)**2
        q2 = low * (high / low)**rng.random(carriers)
        turn = np.clip((k**2 + k2**2 - q2) / (2 * k * k2), -1, 1)
        phi = 2 * np.pi * rng.random(carriers)
        cosine = (cosine * turn + np.cos(phi)
                  * np.sqrt(np.maximum(1 - cosine**2, 0) * (1 - turn**2)))
        cosine = np.clip(cosine, -1, 1)
        E = np.where(goes_up, E + s.omega, E - s.omega)
    scale = weight.sum() * s.h / (3 * s.n)
    tau = path / v0
    return scale * tau.mean(), scale * tau.std() / np.sqrt(carriers)


def boltzmann_balance(s, j, i):
    """Nonlinear Pauli collision term divided by the field term."""
    x, wx = np.polynomial.legendre.leggauss(300)
    force = 1e-3 / np.max(s.lam * s.w)
    fermi = lambda E: expit((s.mu - E) / s.kT)
    k = s.k[j, i]

    def collision(F):
        f = fermi(s.E[j, i]) + F * s.lam[j, i] * s.w[j, i]
        total = 0.0
        for j2 in (j - 1, j + 1):
            if j2 < 0:
                continue
            k2 = s.k[j2, i]
            f2 = fermi(s.E[j2, i]) + F * s.lam[j2, i] * s.w[j2, i] * x
            enter, leave = (s.N + 1, s.N) if j2 > j else (s.N, s.N + 1)
            q2 = k**2 + k2**2 - 2 * k * k2 * x
            term = enter * f2 * (1 - f) - leave * f * (1 - f2)
            total += s.omega * kappa * mass * k2 * np.sum(wx * term / q2)
        return total

    d = 1e-4 * k
    slope = (fermi((k + d)**2 / (2 * mass))
             - fermi((k - d)**2 / (2 * mass))) / (2 * d)
    return (collision(force) - collision(-force)) / (2 * force) / slope


def broadened_rate(E, sign, omega):
    """Golden rule over final wavevectors with a 1 meV Gaussian delta."""
    x, wx = np.polynomial.legendre.leggauss(120)
    sigma = 0.001 / HA
    k = np.sqrt(2 * mass * E)
    top = np.sqrt(2 * mass * 0.25 / HA)
    k2 = (np.arange(4000) + 0.5) * top / 4000
    delta = (np.exp(-0.5 * ((k2**2 / (2 * mass) - E - sign * omega)
                            / sigma)**2) / (sigma * np.sqrt(2 * np.pi)))
    q2 = k**2 + k2[:, None]**2 - 2 * k * k2[:, None] * x
    coupling = 2 * np.pi * omega * kappa / q2
    shell = (2 * np.pi * k2**2 * delta * top / 4000 * 2 * np.pi
             / (2 * np.pi)**3)
    return shell @ (coupling @ wx), shell @ (coupling @ (wx * x))


# Example and derived screening constants
ex = solve()
compress = electron_gas(ex.mu, ex.kT)[1]
s2_fast = 4 * np.pi * compress / eps_inf
s2_static = 4 * np.pi * compress / eps_static


def impurity(k):
    beta = 4 * k**2 / s2_static
    return (2 * np.pi * ex.n * mass / (eps_static**2 * k**3)
            * (np.log1p(beta) - beta / (1 + beta)))


def grain(k):
    return k / mass / (grain_nm / NM)


# Golden-rule rates and closed angular integrals
E_test = 0.075 / HA
for sign in (-1, 1):
    formula = transition(E_test, E_test + sign * ex.omega, ex.omega)
    assert np.allclose(broadened_rate(E_test, sign, ex.omega), formula,
                       rtol=3e-3)   # finite Gaussian width
ka, kb = ex.k[0, 200], ex.k[1, 200]
for s2 in (0.0, s2_fast):
    q2 = lambda x: ka**2 + kb**2 - 2 * ka * kb * x
    num = [quad(lambda x: x**p * q2(x) / (q2(x) + s2)**2, -1, 1,
                epsabs=0, epsrel=1e-10)[0] for p in (0, 1)]
    assert np.allclose(num, angular(ka, kb, s2), rtol=1e-8)
born = quad(lambda x: (1 - x) * (4 * np.pi / eps_static)**2
            / (2 * ka**2 * (1 - x) + s2_static)**2, -1, 1,
            epsabs=0, epsrel=1e-9)[0]
born *= 2 * np.pi * ex.n * mass * ka / (4 * np.pi**2)
assert abs(born / impurity(ka) - 1) < 1e-7

# Discretized equation, direct solution, error bound, monotone rise
assert ex.residual < 1e-11
assert abs(ex.mob / ex.mob_direct - 1) < 1e-11
steps = np.arange(1, 21)
assert ex.q < 1
assert np.all(ex.errors[:20] <= ex.q**steps * np.max(ex.direct) * (1 + 1e-9))
assert np.all(np.diff(ex.history) > -1e-12 * ex.mob)
coarse = solve(cells=201)
grid_error = abs(coarse.mob / ex.mob - 1)
assert grid_error < 1e-3
assert ex.mob / ex.first - 1 > 0.02 > 10 * grid_error

# Degenerate gas: original collision integral and random flights
dense = solve(n_cm3=3e19)
balance = [boltzmann_balance(dense, j, i)
           for j, i in ((0, 50), (2, 200), (5, 300))]
assert np.allclose(balance, 1, atol=2e-5)
mc, mc_err = monte_carlo(ex)
mc_dense, mc_dense_err = monte_carlo(dense, seed=2)
for value, err, ref in ((mc, mc_err, ex.mob),
                        (mc_dense, mc_dense_err, dense.mob)):
    assert err < 0.015 * ref and abs(value - ref) < 4 * err

# Low-temperature law
alpha = kappa * np.sqrt(mass / (2 * ex.omega))
cold = solve(T=20.0, n_cm3=1e12)
cold_ratio = cold.mob * 2 * alpha * cold.omega * cold.N * mass
cold_slope = (cold_ratio - 1) / (cold.kT / cold.omega)
assert abs(cold_slope / (5 / 12) - 1) < 0.10   # next order in kT/omega
assert abs(cold.mob / cold.first - 1) < 1e-6

# Neglected effects for the example
screened = solve(s2=s2_fast)
with_imp = solve(elastic=impurity)
with_grain = solve(elastic=grain)
soft, hard = solve(mode=0.040), solve(mode=0.060)
current = ex.dos * ex.v * ex.w * ex.lam
current = current / current.sum()
mean_E = np.sum(current * ex.E) * HA
mean_nu = np.sum(current * ex.nu) * HA
mean_path = np.sum(current * ex.lam) * NM
k_path = np.sum(current * ex.k * ex.lam)
plasma = np.sqrt(4 * np.pi * ex.n / (eps_inf * mass)) * HA

print(f"Band mass (electron masses): {mass}")
print(f"eps_inf, eps_static: {eps_inf}, {eps_static}; kappa: {kappa:.4f}")
print(f"Phonon energy: {mode_eV*1e3:.1f} meV; T: {temperature:.0f} K")
print(f"Electron density: {density_cm3:.1e} cm^-3")
print(f"kT: {ex.kT*HA*1e3:.2f} meV; Bose occupation N: {ex.N:.4f}")
print(f"Froehlich alpha: {alpha:.3f}")
print(f"Chemical potential from band edge: {ex.mu*HA*1e3:.1f} meV")
print(f"Occupation at band edge: {expit(ex.mu/ex.kT):.4f}")
print(f"Grid: {ex.E.shape[1]} cells per phonon energy, "
      f"{ex.E.shape[0]} rungs, top {ex.E[-1,-1]*HA:.3f} eV")
print("Ladder: E meV | v nm/fs | W_abs, W_em 1/ps | c_abs, c_em"
      " | tau_first, tau fs")
for j in range(3):
    i = 200
    c_em = ex.down_in[j, i] / ex.down[j, i] if j else 0.0
    print(f"  {ex.E[j,i]*HA*1e3:.1f} | {ex.v[j,i]*NM/FS:.4f} | "
          f"{ex.up[j,i]/FS*1e3:.2f}, {ex.down[j,i]/FS*1e3:.2f} | "
          f"{ex.up_in[j,i]/ex.up[j,i]:.4f}, {c_em:.4f} | "
          f"{FS/ex.nu[j,i]:.3f}, {ex.lam[j,i]/ex.v[j,i]*FS:.3f}")
for s in (1, 2, 3, 4, 5, 10):
    print(f"Mobility after iterate {s}: {ex.history[s-1]*MOB:.4f} cm2/Vs")
print(f"Converged mobility: {ex.mob*MOB:.4f} cm2/Vs = "
      f"{ex.mob:.1f} atomic units")
print(f"Direct ladder solution: {ex.mob_direct*MOB:.4f} cm2/Vs")
print(f"Iterations to 1e-13: {len(ex.history)}; contraction q: {ex.q:.4f}")
print(f"Largest relative residual: {ex.residual:.1e}")
print(f"Converged/first mobility: {ex.mob/ex.first:.4f}")
print(f"Relative change, 201 to 401 cells: {grid_error:.1e}")
print(f"Monte Carlo mobility: {mc*MOB:.2f} +- {mc_err*MOB:.2f} cm2/Vs")
print(f"Degenerate test 3e19 cm^-3: Rode {dense.mob*MOB:.2f}, Monte Carlo "
      f"{mc_dense*MOB:.2f} +- {mc_dense_err*MOB:.2f} cm2/Vs")
print(f"Degenerate test, converged/first: {dense.mob/dense.first:.4f}")
print("Collision/field term, largest deviation from 1: "
      f"{np.max(np.abs(np.array(balance)-1)):.1e}")
for T in (200.0, 300.0, 400.0):
    r = solve(T=T)
    print(f"T {T:.0f} K: first {r.first*MOB:.2f}, converged "
          f"{r.mob*MOB:.2f} cm2/Vs, ratio {r.mob/r.first:.4f}")
print(f"20 K: mobility/limit {cold_ratio:.5f}, slope {cold_slope:.4f} "
      f"(law {5/12:.4f}), converged/first-1 {cold.mob/cold.first-1:.1e}")
print(f"With static screening: {screened.mob*MOB:.2f} cm2/Vs")
print(f"Plasma energy: {plasma*1e3:.1f} meV")
print(f"With ionized impurities, same density: {with_imp.mob*MOB:.2f} cm2/Vs")
print(f"With {grain_nm:.0f} nm grains: {with_grain.mob*MOB:.2f} cm2/Vs")
print(f"Mode at 40 meV: {soft.mob*MOB:.2f}; at 60 meV: "
      f"{hard.mob*MOB:.2f} cm2/Vs")
print(f"Current-weighted energy: {mean_E*1e3:.1f} meV")
print(f"Mass rise, nonparabolicity {nonparabolicity} /eV: "
      f"{2*nonparabolicity*mean_E*100:.1f} %")
print(f"Polaron mass rise alpha/6: {alpha/6*100:.1f} %")
print(f"Current-weighted collision broadening: {mean_nu*1e3:.1f} meV")
print(f"Current-weighted mean free path: {mean_path:.2f} nm")
print(f"Wavevector times mean free path: {k_path:.2f}")
print(f"Energy gained per path at {field_MV_cm} MV/cm: "
      f"{field_MV_cm*1e8*mean_path*1e-9*1e3:.2f} meV")
print("OK")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 274, in <module>
    assert abs(cold_slope / (5 / 12) - 1) < 0.10   # next order in kT/omega
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The physics of the low-temperature law was wrong. I had assumed that in-scattering dies out with the phonon occupation, but an electron that absorbs a phonon re-emits it at once and keeps, on average, the squared mean cosine c² of its direction, with c² ≈ 4E/9ω. The slope 5/12 therefore belongs to the first iterate only; the converged slope is 5/12 + 10/9 = 55/36, and the gap between the two iterates closes linearly in kT/ω. The low-temperature test now checks both slopes with the unchanged 10% tolerance, and the wrong requirement that the iterates agree to 1e-6 at 20 K is replaced by a direct check of the factor 1/(1−c²).

The change:

```diff
@@ -5,4 +5,5 @@
 converges upward to the solution of the linearized Boltzmann equation, and
 its first iterate v/nu (out-scattering only) underestimates the mobility.
+For kT << omega in a dilute gas the relative gap is (10/9) kT/omega.
 
 Symbols (Hartree atomic units inside the program):
@@ -267,11 +268,17 @@
     assert err < 0.015 * ref and abs(value - ref) < 4 * err
 
-# Low-temperature law
+# Low-temperature laws: an absorbed phonon is re-emitted at once, and the
+# electron returns to its energy with the squared mean cosine as memory
 alpha = kappa * np.sqrt(mass / (2 * ex.omega))
 cold = solve(T=20.0, n_cm3=1e12)
-cold_ratio = cold.mob * 2 * alpha * cold.omega * cold.N * mass
-cold_slope = (cold_ratio - 1) / (cold.kT / cold.omega)
-assert abs(cold_slope / (5 / 12) - 1) < 0.10   # next order in kT/omega
-assert abs(cold.mob / cold.first - 1) < 1e-6
+cold_t = cold.kT / cold.omega
+cold_unit = 1 / (2 * alpha * cold.omega * cold.N * mass)
+slope_first = (cold.first / cold_unit - 1) / cold_t
+slope_full = (cold.mob / cold_unit - 1) / cold_t
+assert abs(slope_first / (5 / 12) - 1) < 0.10    # next order in kT/omega
+assert abs(slope_full / (55 / 36) - 1) < 0.10    # next order in kT/omega
+memory = (cold.up_in[0] / cold.up[0]) * (cold.down_in[1] / cold.down[1])
+enhancement = cold.lam[0] * cold.nu[0] / cold.v[0]
+assert np.allclose(enhancement, 1 / (1 - memory), rtol=1e-8)
 
 # Neglected effects for the example
@@ -326,6 +333,8 @@
     print(f"T {T:.0f} K: first {r.first*MOB:.2f}, converged "
           f"{r.mob*MOB:.2f} cm2/Vs, ratio {r.mob/r.first:.4f}")
-print(f"20 K: mobility/limit {cold_ratio:.5f}, slope {cold_slope:.4f} "
-      f"(law {5/12:.4f}), converged/first-1 {cold.mob/cold.first-1:.1e}")
+print(f"20 K, dilute: kT/omega {cold_t:.5f}, converged/first "
+      f"{cold.mob/cold.first:.5f}")
+print(f"20 K slope, first iterate: {slope_first:.4f} (law {5/12:.4f})")
+print(f"20 K slope, converged: {slope_full:.4f} (law {55/36:.4f})")
 print(f"With static screening: {screened.mob*MOB:.2f} cm2/Vs")
 print(f"Plasma energy: {plasma*1e3:.1f} meV")
```

The mended program passes:

```
Band mass (electron masses): 0.2
eps_inf, eps_static: 4.0, 9.0; kappa: 0.1389
Phonon energy: 50.0 meV; T: 300 K
Electron density: 1.0e+17 cm^-3
kT: 25.85 meV; Bose occupation N: 0.1690
Froehlich alpha: 1.025
Chemical potential from band edge: -80.0 meV
Occupation at band edge: 0.0433
Grid: 401 cells per phonon energy, 16 rungs, top 0.800 eV
Ladder: E meV | v nm/fs | W_abs, W_em 1/ps | c_abs, c_em | tau_first, tau fs
  25.0 | 0.2097 | 24.86, 0.00 | 0.3954, 0.0000 | 40.232, 54.406
  75.0 | 0.3632 | 22.21, 96.42 | 0.5482, 0.3954 | 8.430, 20.698
  125.0 | 0.4689 | 20.62, 118.49 | 0.6106, 0.5482 | 7.189, 16.408
Mobility after iterate 1: 200.0361 cm2/Vs
Mobility after iterate 2: 253.9892 cm2/Vs
Mobility after iterate 3: 288.6737 cm2/Vs
Mobility after iterate 4: 299.4032 cm2/Vs
Mobility after iterate 5: 306.6201 cm2/Vs
Mobility after iterate 10: 311.4610 cm2/Vs
Converged mobility: 311.6050 cm2/Vs = 7324.3 atomic units
Direct ladder solution: 311.6050 cm2/Vs
Iterations to 1e-13: 55; contraction q: 0.7587
Largest relative residual: 2.0e-13
Converged/first mobility: 1.5577
Relative change, 201 to 401 cells: 9.1e-05
Monte Carlo mobility: 312.45 +- 3.57 cm2/Vs
Degenerate test 3e19 cm^-3: Rode 291.20, Monte Carlo 289.14 +- 2.79 cm2/Vs
Degenerate test, converged/first: 2.6163
Collision/field term, largest deviation from 1: 6.6e-07
T 200 K: first 728.65, converged 980.43 cm2/Vs, ratio 1.3456
T 300 K: first 200.04, converged 311.61 cm2/Vs, ratio 1.5577
T 400 K: first 99.52, converged 174.25 cm2/Vs, ratio 1.7508
20 K, dilute: kT/omega 0.03447, converged/first 1.03668
20 K slope, first iterate: 0.4038 (law 0.4167)
20 K slope, converged: 1.4829 (law 1.5278)
With static screening: 338.92 cm2/Vs
Plasma energy: 13.1 meV
With ionized impurities, same density: 269.27 cm2/Vs
With 100 nm grains: 279.63 cm2/Vs
Mode at 40 meV: 218.01; at 60 meV: 454.75 cm2/Vs
Current-weighted energy: 49.9 meV
Mass rise, nonparabolicity 0.5 /eV: 5.0 %
Polaron mass rise alpha/6: 17.1 %
Current-weighted collision broadening: 35.1 meV
Current-weighted mean free path: 11.55 nm
Wavevector times mean free path: 5.53
Energy gained per path at 0.01 MV/cm: 11.55 meV
OK
```
